### Appendix: Dislocations at steps of a twinned NiSi₂/Si(111) interface

**Statement.** Let a step raise a B-type disilicide/Si(111) interface by $n$ spacings of the (111) lattice planes, with the same interface structure on both terraces. A dislocation-free step exists if and only if $n$ is a multiple of 3. For every other $n$ the step carries a dislocation whose Burgers vector is, modulo translations of the film lattice, of type $\tfrac a6\langle 112\rangle$. A model with three registers gives this result in closed form.

#### Premises and conventions

1. Substrate and film have face-centred cubic translation lattices $L$ and $L'$ with the same cubic parameter $a$. Misfit is thereby set to zero.
2. The film lattice is $L'=RL$, where $R$ is the half-turn about the interface normal $[111]$. This defines the B-type orientation. All indices refer to the substrate axes.
3. Two terraces have the same structure if a translation of the substrate lattice carries one interface, with its film, into the other.

The basis of $L$ is

$$\mathbf p_1=\tfrac a2[1\bar10],\qquad \mathbf p_2=\tfrac a2[01\bar1],\qquad \mathbf g=\tfrac a2[110].$$

The vectors $\mathbf p_1,\mathbf p_2$ span the planar lattice $P$. The vector $\mathbf g$ leads to the next plane and splits into a normal and an in-plane part,

$$\mathbf g=\mathbf h+\mathbf s,\qquad \mathbf h=\tfrac a3[111],\qquad \mathbf s=\tfrac a6[11\bar2],$$

so the plane spacing is $d=\lvert\mathbf h\rvert=a/\sqrt3$. The half-turn keeps $\mathbf h$ and reverses in-plane vectors. Hence $P$ belongs to both lattices, and the film basis can be taken as $\mathbf p_1,\mathbf p_2,\mathbf g'$ with $\mathbf g'=R\mathbf g=\mathbf h-\mathbf s$.

Let the lower terrace lie on the left, with its film lattice at $\mathbf q+L'$, where $\mathbf q$ is the rigid offset of the interface structure. The same structure on the upper terrace requires the film lattice $\mathbf q+\mathbf t+L'$, where $\mathbf t\in L$ has height $nd$. The right-hand film is therefore displaced from the continuation of the left-hand film by

$$\mathbf b=\mathbf t-\mathbf t',\qquad \mathbf t'\in L'.$$

The offset $\mathbf q$ has cancelled. Joining the two parts of the film leaves a dislocation with this Burgers vector at the step. Its sign is counted here as that of the displacement; reversing the line sense reverses it.

#### The three-register model

Since $3\mathbf s=\mathbf p_1+2\mathbf p_2$ lies in $P$ while $\mathbf s$ and $2\mathbf s$ do not, a lattice plane can occupy three lateral registers, $0$, $\mathbf s$ and $2\mathbf s$, modulo $P$. Let $S$ move each register to the next:

$$S=\begin{pmatrix}0&0&1\\1&0&0\\0&1&0\end{pmatrix},\qquad S^3=1.$$

Going up one plane applies $S$ in the substrate and $S^{-1}$ in the film. After $n$ planes the substrate register differs from the film register by

$$M_n=S^n\,(S^{-n})^{-1}=S^{2n}.$$

The eigenvalues of $S$ are the three cube roots of unity, so

$$\operatorname{tr}M_n=1+2\cos\frac{4\pi n}{3}=\begin{cases}3,& n \text{ a multiple of } 3,\\ 0,&\text{otherwise.}\end{cases}$$

The trace counts the registers that $M_n$ leaves in place. All three stay if $n$ is a multiple of 3, and none stays otherwise. Three registers are the smallest number that can show this, because a permutation of one or two objects cannot have order three.

#### The Burgers vector

For film and substrate vectors of equal height, the register difference is the in-plane displacement

$$\mathbf b_n\equiv 2n\,\mathbf s\equiv -n\,\mathbf s \pmod P .$$

For $n=1$ its members are $\mathbf b=(i-\tfrac13)\mathbf p_1+(j-\tfrac23)\mathbf p_2$ with integers $i,j$. With $\mathbf p_1^2=\mathbf p_2^2=a^2/2$ and $\mathbf p_1\cdot\mathbf p_2=-a^2/4$,

$$\lvert\mathbf b\rvert^2=\frac{a^2}{6}\,(1+3N),\qquad N=i^2+j^2-ij-j .$$

A squared length cannot be negative, so $N\ge-\tfrac13$, and the integer $N$ is at least 0. The value $N=0$ occurs for $(i,j)=(0,0),(0,1),(1,1)$, which gives the three shortest vectors

$$\tfrac a6[\bar1\bar12],\qquad \tfrac a6[\bar12\bar1],\qquad \tfrac a6[2\bar1\bar1].$$

For $n=2$ the class is the negative of this one, with the same lengths. The minimum length for every $n$ is thus

$$\lvert\mathbf b_n\rvert_{\min}=a\sqrt{\frac{3-\operatorname{tr}M_n}{18}} .$$

For $n$ not a multiple of 3, a film vector $\mathbf t'$ of a different height gives $\mathbf b$ a normal component of at least $d=a/\sqrt3$. Such a vector is longer than $a/\sqrt6$, so the in-plane vectors above remain the shortest.

#### Numbers for a single-spacing step

The model takes an assumed common cubic parameter $a=$ 0.54 nm.

| $n$ | step height (nm) | $\operatorname{tr}M_n$ | a shortest $\mathbf b_n$ | its length (nm) |
|---|---|---|---|---|
| 1 | 0.312 | 0 | $\frac a6[\bar1\bar12]$ | 0.220 |
| 2 | 0.624 | 0 | $\frac a6[11\bar2]$ | 0.220 |
| 3 | 0.935 | 3 | $\mathbf 0$ | 0 |

The single-spacing step therefore carries a dislocation. The three shortest vectors for $n=1$ add to zero, so three single steps with these three Burgers vectors can merge into a triple step without a dislocation.

On a surface inclined by $\theta=$ 0.02 rad from (111), equal single steps are $d/\tan\theta=$ 15.6 nm apart, and each carries a dislocation. The same inclination made of triple steps has a step spacing of 46.8 nm and requires no dislocations.

#### Comparison with the general statement

Without registers, the condition for a dislocation-free step is $\mathbf t\in L'$, since $\mathbf b=\mathbf t-\mathbf t'$ can then be made zero. A general substrate vector of height $nd$, written in the film basis, is

$$\mathbf t=i\,\mathbf p_1+j\,\mathbf p_2+n\,\mathbf g=\Bigl(i+\frac{2n}{3}\Bigr)\mathbf p_1+\Bigl(j+\frac{4n}{3}\Bigr)\mathbf p_2+n\,\mathbf g' .$$

All three coefficients are integers if and only if $n$ is a multiple of 3. This is the condition $M_n=1$ of the model. The non-integer terms reproduce $\mathbf b_n\equiv2n\,\mathbf s$, because $2n\,\mathbf s=\tfrac{2n}{3}\mathbf p_1+\tfrac{4n}{3}\mathbf p_2$. The three-register model thus gives the same criterion as the three-dimensional lattices.

The role of the twin shows when $R$ is replaced by the identity, which gives the untwinned A-type orientation. Then $L'=L$, every $\mathbf t$ lies in $L'$, and steps of every height $nd$ can be free of dislocations.